# Choosing the Broadening for Heat Exchange among Coupled Nanoparticles

Put one lossy dipole in thermal radiation at its own temperature and omit the field that the dipole exerts on itself. It absorbs energy from the radiation. Its own fluctuations meet no field, do no work and lose nothing, so it heats up in equilibrium. A many-particle calculation with this omission fails to balance at a common temperature, and no choice of material data can repair that. The failure is small where exchange between close particles dominates and large where exchange with the radiation is strong.

A second error is quieter. Programs that compute an infrared dielectric function from phonons ask for a broadening. A value chosen to give a smooth plot enters the heat calculation as the physical damping and can change the heat flow substantially, while every equilibrium test still passes. The theory below removes the first error and shows how to judge the second.

## The coupled equations

Gaussian units are used, with fields varying as $e^{-i\omega t}$ and $k=\omega/c$. For a matrix, $\mathrm{Im}\,X=(X-X^\dagger)/2i$. Particle $i$, fixed at $\mathbf r_i$ in vacuum, has a $3\times3$ polarizability $A_i$ and a uniform temperature $T_i$. The surrounding radiation has temperature $T_0$. The response is linear, local and electric-dipolar. Stacking all particles into vectors,

$$p=f+AE,\qquad E=E_0+\Gamma p,$$

where $f$ is the spontaneous dipole and $E_0$ the free thermal field.

In Lorenz gauge a dipole $p$ has vector potential $-ikpg$ and scalar potential $-\nabla\cdot(pg)$, with $g=e^{ikr}/r$. Its field is therefore $(k^2+\nabla\nabla)g\,p$. Using $g'=(ik-1/r)g$ and differentiating once more, with $\hat r$ the unit separation vector,

$$\Gamma_{ij}=\frac{e^{ikr}}{r^3}\left[(k^2r^2+ikr-1)\mathbf 1+(3-3ikr-k^2r^2)\hat r\hat r\right],\quad i\ne j.$$

At zero separation the real part diverges; for a finite particle it belongs in $A_i$. The imaginary part is finite. Since $\mathrm{Im}\,g=k-k^3r^2/6+\dots$, it equals $k^3-k^3/3$, so

$$\Gamma_{ii}=\tfrac{2i}{3}k^3\mathbf 1 .$$

This is radiation reaction. Because it stands in $\Gamma$, $A_i$ must be the bare polarizability, without a radiative correction; otherwise the term is counted twice.

Substituting the second equation into the first gives

$$p=Mf+TE_0,\quad M=(1-A\Gamma)^{-1},\quad T=MA=(A^{-1}-\Gamma)^{-1}.$$

The last form follows from $1-A\Gamma=A(A^{-1}-\Gamma)$. A matrix $T$ with particle indices should not be confused with a temperature $T_i$.

## Fluctuations and work

Let $C(\omega)$ be the unsymmetrized spectrum of a coordinate with response $\chi$. By the golden rule, absorption is proportional to $C(\omega)$ and emission to $C(-\omega)$, so $\mathrm{Im}\,\chi=[C(\omega)-C(-\omega)]/2\hbar$. Boltzmann populations give $C(-\omega)=e^{-\hbar\omega/k_BT}C(\omega)$. The symmetrized spectrum $[C(\omega)+C(-\omega)]/2$ is then $2\hbar(n+\tfrac12)\mathrm{Im}\,\chi$, where $n=1/(e^{\hbar\omega/k_BT}-1)$. Applied to every combination of components, this gives

$$S_{f_i}=2\hbar(n_i+\tfrac12)\,\mathrm{Im}A_i,\qquad S_{E_0}=2\hbar(n_0+\tfrac12)\,\mathrm{Im}\Gamma .$$

Sources in different particles are independent.

The field does work on particle $i$ at the mean rate $\langle E_i\cdot\dot p_i\rangle$. The time derivative gives $-i\omega$, and positive and negative frequencies contribute equally:

$$P_i=2\int_0^\infty\frac{d\omega}{2\pi}\,\omega\,\mathrm{Im}\,\mathrm{tr}\,\langle p_iE_i^\dagger\rangle .$$

Here the average denotes the spectral density. Define the loss matrix $D_i=-\mathrm{Im}(A_i^{-1})$, which is positive for a passive particle. Direct multiplication shows

$$A_i^{-1}(\mathrm{Im}A_i)A_i^{-\dagger}=A_i^{-\dagger}(\mathrm{Im}A_i)A_i^{-1}=D_i .$$

**A source in another particle.** For $j\ne i$, particle $i$ has no source of its own, so $p_i=A_iE_i$. Since $M=TA^{-1}$, also $p_i=T_{ij}A_j^{-1}f_j$. The work involves $\mathrm{tr}[(\mathrm{Im}A_i)\langle E_iE_i^\dagger\rangle]$ with $E_i=A_i^{-1}p_i$. The two identities for $D$ turn it into $2\hbar(n_j+\tfrac12)\,\mathrm{tr}[D_iT_{ij}D_jT_{ij}^\dagger]$. With the prefactor $2\omega$, the spectral power is $\hbar\omega(n_j+\tfrac12)\tau_{ij}$, where

$$\tau_{ij}=4\,\mathrm{tr}[D_iT_{ij}D_jT_{ij}^\dagger].$$

**The free field.** Now $p=TE_0$ and again $E_i=A_i^{-1}p_i$. The same steps give $\tau_{i0}=4\,\mathrm{tr}[D_i(T\,\mathrm{Im}\Gamma\,T^\dagger)_{ii}]$.

**The particle's own source.** Here $p_i=T_{ii}A_i^{-1}f_i$ but $E_i=A_i^{-1}(p_i-f_i)$. Hence $\langle p_iE_i^\dagger\rangle$ is proportional to $T_{ii}D_iT_{ii}^\dagger A_i^{-\dagger}-T_{ii}D_i$. The product $T_{ii}D_iT_{ii}^\dagger$ is Hermitian and $\mathrm{Im}(A_i^{-\dagger})=D_i$, so the coefficient of $\hbar\omega(n_i+\tfrac12)$ is

$$w_{ii}=4\,\mathrm{tr}[D_iT_{ii}D_iT_{ii}^\dagger]-4\,\mathrm{tr}[D_i\,\mathrm{Im}T_{ii}].$$

## Balance and symmetry are different statements

From $T^{-1}=A^{-1}-\Gamma$,

$$\mathrm{Im}T=-T\,\mathrm{Im}(T^{-1})\,T^\dagger=T(D+\mathrm{Im}\Gamma)T^\dagger .$$

Take the $i$th diagonal block, multiply by $4D_i$ and take the trace. The $D_i$ term cancels the first part of $w_{ii}$, leaving

$$w_{ii}=-\sum_{j\ne i}\tau_{ij}-\tau_{i0}.$$

The zero-point halves cancel, and

$$P_i=\int_0^\infty\frac{d\omega}{2\pi}\hbar\omega\left[\sum_{j\ne i}\tau_{ij}(n_j-n_i)+\tau_{i0}(n_0-n_i)\right].$$

At a common temperature $P_i=0$, frequency by frequency. Reciprocity was not used. What was used is that the same $\mathrm{Im}\Gamma$ appears in the thermal field and in the radiation reaction.

The proof of pairwise symmetry uses one more assumption, reciprocity: $A_i=A_i^T$. Since $\Gamma=\Gamma^T$, it follows that $T=T^T$, so $T_{ij}^T=T_{ji}$, and $D_i^T=D_i$. A trace is unchanged by transposition:

$$\mathrm{tr}[D_iT_{ij}D_jT_{ij}^\dagger]=\mathrm{tr}[T_{ji}^\dagger D_jT_{ji}D_i]=\mathrm{tr}[D_jT_{ji}D_iT_{ji}^\dagger].$$

Thus $\tau_{ij}=\tau_{ji}$, even for anisotropic particles with differently oriented axes. A magneto-optic part makes $A_i$ unsymmetric and removes this proof, but leaves the balance intact.

There is also a ceiling. Let $S=1+2i\sqrt D\,T\sqrt D$. Multiplying out and using the identity for $\mathrm{Im}T$ gives $SS^\dagger=1-4\sqrt D\,T\,\mathrm{Im}\Gamma\,T^\dagger\sqrt D\le1$. For $i\ne j$, $\tau_{ij}$ is the sum of squared elements of a $3\times3$ block of $S$, so $\tau_{ij}\le3$.

## What the broadening does

For a sphere of radius $R$ much smaller than the wavelength, a uniform polarization $\mathcal P$ gives the internal field $E-4\pi\mathcal P/3$. With $\mathcal P=(\varepsilon-1)E_{\rm in}/4\pi$, the polarizability along each principal axis is $\alpha=R^3(\varepsilon-1)/(\varepsilon+2)$. Take one polar phonon,

$$\varepsilon=\varepsilon_\infty\frac{\omega_L^2-\omega^2-i\gamma\omega}{\omega_T^2-\omega^2-i\gamma\omega}.$$

Insertion into $\alpha$ and division of the two linear functions of $\omega^2+i\gamma\omega$ give

$$\frac{\alpha}{R^3}=\frac{\varepsilon_\infty-1}{\varepsilon_\infty+2}+\frac{B}{\omega_0^2-\omega^2-i\gamma\omega},$$

$$\omega_0^2=\frac{\varepsilon_\infty\omega_L^2+2\omega_T^2}{\varepsilon_\infty+2},\qquad B=\frac{3\varepsilon_\infty(\omega_L^2-\omega_T^2)}{(\varepsilon_\infty+2)^2}.$$

Near a narrow resonance the constant can be dropped and $\omega_0^2-\omega^2\simeq2\omega_0(\omega_0-\omega)$. Then $\alpha^{-1}\simeq(\omega_0-\omega-i\gamma/2)/s$, with $s=R^3B/2\omega_0$, and $D=\gamma/2s$.

Consider two particles whose principal axes lie along and across the line joining them, at a distance $d$ much shorter than the wavelength. The Cartesian components separate, with coupling $h=2/d^3$ along the line and $-1/d^3$ for each of the two directions across it. Let the resonances be $\omega_1,\omega_2$, with $\Delta=\omega_1-\omega_2$ and equal $\gamma$. Set $a_i=\omega_i-\omega-i\gamma/2$ and $G^2=h^2s_1s_2$. Inverting the $2\times2$ matrix gives $T_{12}=h/(a_1a_2/s_1s_2-h^2)$, hence

$$\tau=4D_1D_2|T_{12}|^2=\frac{\gamma^2G^2}{|a_1a_2-G^2|^2}.$$

Measure $x$ from the mean resonance. Then $a_1a_2-G^2=(x+i\gamma/2)^2-\Omega^2$ with $\Omega^2=G^2+\Delta^2/4$, and the denominator is $[(x-\Omega)^2+\gamma^2/4][(x+\Omega)^2+\gamma^2/4]$. Two Lorentzians of half width $\gamma/2$ convolve to one of half width $\gamma$, so the integral of the inverse denominator is $4\pi/[\gamma(\gamma^2+4\Omega^2)]$. The area of one component is

$$J=\frac{4\pi\gamma G^2}{\gamma^2+\Delta^2+4G^2}.$$

The heat flow is nearly $(\mathcal E_0/h_P)(n_1-n_2)\sum J$, with $J$ in energy units, $\mathcal E_0$ the resonance energy and $h_P$ Planck's constant. Three regimes follow.

- For matched resonances and weak coupling, $J\simeq4\pi G^2/\gamma$: doubling the broadening halves the heat.
- For detuned resonances with $\gamma\ll|\Delta|$, $J$ grows with $\gamma$, because broadening makes the lines overlap.
- At fixed $G$ and $\Delta$, $J$ is largest at $\gamma=\sqrt{\Delta^2+4G^2}$, where it is insensitive to small errors in $\gamma$.

The relative sensitivity is $d\ln J/d\ln\gamma=(\Delta^2+4G^2-\gamma^2)/(\Delta^2+4G^2+\gamma^2)$, between $-1$ and $1$.

## Three GaN spheres

The example uses rough typical phonon data for GaN, whose crystal is uniaxial. Across the axis, $\hbar\omega_T=69$ and $\hbar\omega_L=92$ meV; along it, 66 and 91 meV. Also $\varepsilon_\infty=5.3$ and $\hbar\gamma=1$ meV. The radius is 10 nm.

| | position (nm) | crystal axis | temperature |
|---|---|---|---|
| 1 | (0, 0, 0) | (0, 0, 1) | 400 K |
| 2 | (40, 0, 0) | (1, 0, 0) | 350 K |
| 3 | (60, 35, 0) | (1, 1, 1)/√3 | 300 K |

The surroundings are at 300 K. The full equations, with retardation, were solved by matrix inversion from 1 to 400 meV in steps of 0.1 meV and integrated by the trapezoidal rule.

The pair powers are 30.98 pW from 1 to 2, 3.59 pW from 1 to 3, and 32.21 pW from 2 to 3. Particle 1 sends 0.002 pW to the surroundings and particle 2 sends 0.001 pW. Particle 1 therefore absorbs $-(30.98+3.59+0.002)=-34.57$ pW, particle 2 absorbs $30.98-32.21-0.001=-1.22$ pW after unrounded addition, and particle 3 absorbs 35.79 pW. In the dipole model the middle particle passes on slightly more than it receives; this small difference changes sign once higher multipoles are included, as shown below.

At 86.3 meV, where the 1–2 transmission peaks, $\tau_{12}$ and $\tau_{21}$ are both 0.2258. With everything at 300 K and self-emission computed directly from $\langle p_iE_i^\dagger\rangle$, the largest net power is $3\times10^{-15}$ pW. Particle 1 then absorbs $1.5\times10^{-3}$ pW from the surroundings, so the residual is small even against this weakest exchange.

Removing particle 2 lowers the 1–3 heat from 3.59 to 3.20 pW at fixed temperatures. Particle 2 thus raises the 1–3 exchange by 12%, besides exchanging heat itself. This figure depends strongly on the damping: the increase is 53% for $\hbar\gamma=0.5$ meV and practically vanishes for 2 meV.

**Arithmetic for a matched pair.** Take two isotropic spheres with the across-axis data, 40 nm apart, at 400 and 300 K. Then $\hbar\omega_0=86.31$ meV and $\hbar^2B=3(5.3)(92^2-69^2)/7.3^2=1105$ meV². Hence $\hbar s/R^3=1105/(2\times86.31)=6.40$ meV. With $(R/d)^3=1/64$, $\hbar G$ is 0.200 meV along the line and 0.100 meV across it. Weak coupling gives a total area $4\pi(0.200^2+2\times0.100^2)/1=0.754$ meV. The occupations differ by 0.0522, and $(1\ \mathrm{meV})^2/h_P=38.7$ pW, so the power is $86.31\times0.05224\times0.7541\times38.74\simeq132$ pW, with more digits kept in the factors. Keeping $4G^2$ in the denominators multiplies the along-line part by $1/1.16$ and the rest by $1/1.04$, which gives 118 pW. Numerical integration of the dipole equations also gives 118 pW.

**Reading the broadening.** Doubling $\gamma$ in the three-particle system changes the loss of particle 1 by $-17\%$, far from the $-50\%$ of a matched, weakly coupled pair. The formula for $J$ explains this. Particle 2 has its crystal axis along the 1–2 line, so the strongest coupling joins an 86.3 meV resonance to one at 84.9 meV. With $\hbar\Delta=1.4$ meV, that component hardly changes when $\hbar\gamma$ goes from 1 to 2 meV. One transverse component is matched and nearly halves.

The same detuning explains a sign that may surprise. Lowering both phonon energies of the hot particle by 0.2 meV raises its loss by 6%, and lowering them by 1 meV raises it by 40%: the shift brings the strongly coupled resonances together. In a matched pair a shift would lower the heat.

## What the dipole model leaves out

**Higher multipoles.** For the isotropic pair at 40 nm, a static calculation with multipoles through order 7 gives 142 pW, 20% above the dipole value. The estimate $(R/d)^2=6\%$ is too optimistic here. A potential $r^l$ inside a sphere joins $r^{-l-1}$ outside when $\varepsilon l=-(l+1)$. The dipole resonance therefore lies at $\varepsilon=-2$ and the quadrupole at $\varepsilon=-3/2$, only about 1.1 meV higher for these data. With $\hbar\gamma=1$ meV the two lines overlap, so the dipole of one sphere can also exchange heat with the quadrupole of the other. The calculation does not separate this contribution from the rest of the correction. The correction is larger for the detuned pair 1–2. The quadrupole modes of a uniaxial sphere mix the permittivities across and along the axis, $\varepsilon_\perp$ and $\varepsilon_\parallel$: they resonate where $3\varepsilon_\perp\varepsilon_\parallel/(\varepsilon_\parallel+2\varepsilon_\perp)$, $(\varepsilon_\perp+\varepsilon_\parallel)/2$ and $\varepsilon_\perp$ equal $-3/2$, at 86.5, 86.8 and 87.4 meV, the first two close to the dipole line at 86.3 meV. A static multipole calculation with uniaxial spheres raises the power of the isolated 1–2 pair by about 50%. For all three spheres with multipoles through order 3, the 1–2 and 2–3 powers become about 47 and 44 pW, so particle 2 then gains heat on balance, and the changes of 12%, $-17\%$ and 40% become about 17%, $-22\%$ and 23%. The powers above should thus be read as too low by up to a half, whatever the number of digits, and the percentage changes quoted with them belong to the dipole model.

**Wave effects.** The largest phase across a particle, $2Rk|\sqrt\varepsilon|$, is 0.12 rad, so treating the particle as electrically small is reasonable.

**Free carriers.** A density of $10^{17}$ cm⁻³, with effective mass $0.2m$ and mobility 300 cm²/Vs, adds a Drude term that raises the loss of particle 1 by 4%. This density means 0.4 electrons per particle on average, so the Drude term is a sensitivity estimate, not a description of one particle.

**The real setting.** GaN particles on a chip touch a support, whereas these float in vacuum at imposed temperatures. That difference outweighs all the others. The radiative conductance of particle 1 at 300 K is 0.49 pW/K. A contact of radius 1 nm on a support of conductivity 1 W/(m K) conducts of order their product, 1000 pW/K, about 2000 times more, if the interface itself adds no resistance. An assumed interface conductance of $10^8$ W/(m² K) would reduce this to about 300 pW/K, still hundreds of times the radiative value. The calculated powers then describe a small part of the heat budget.

Gas matters too. Nitrogen at pressure $P$ strikes unit area at the rate $P/\sqrt{2\pi mk_BT}$, with $m$ here the molecular mass. With full accommodation each molecule carries $3k_B$ per kelvin, including rotation. Over the sphere's surface this is 0.20 pW/K at 1 Torr and 300 K, so gas equals radiation near 2.5 Torr.

With a rough heat capacity of 3 J/(cm³ K), particle 1 relaxes in about 25 µs if it exchanges heat only by radiation and its neighbours are held near 300 K; steady powers require temperatures that are held. For a rough conductivity of 10 W/(m K), the temperature drop inside a particle is of order $3\times10^{-5}$ K, which supports one temperature per particle.

## Guidance for the setting

1. Enter the physical linewidth of the phonon at the working temperature, not a plotting width. Here $\gamma$ is the full width of the absorption line. The model gives the transverse and longitudinal phonons the same width. If their widths $\gamma_T$ and $\gamma_L$ differ, setting $\varepsilon=-2$ shows that the sphere's line has width $(\varepsilon_\infty\gamma_L+2\gamma_T)/(\varepsilon_\infty+2)$, which for these data is 73% longitudinal; the transverse width alone is then the wrong input. With $\gamma_L$ in the numerator and $\gamma_T$ in the denominator, $\mathrm{Im}\,\varepsilon\ge0$ at all frequencies only for $\gamma_T\le\gamma_L\le\gamma_T\omega_L^2/\omega_T^2$, a ratio of at most 1.78 here; outside this range the form is not passive far from the line and should be used only near the resonance. If a program replaces $\omega$ by $\omega+i\eta$, then $(\omega+i\eta)^2\simeq\omega^2+2i\eta\omega$, so $\gamma=2\eta$.
2. Estimate $\Delta$ and $G$ before judging the error. If $\gamma^2\gg\Delta^2+4G^2$, a relative error in $\gamma$ passes fully into the heat with opposite sign. Near $\gamma^2=\Delta^2+4G^2$ it nearly drops out. This holds for one component; when components with different $\Delta$ or $G$ contribute, sum their $J$ before judging the error. The rule assumes narrow lines of equal width and dipole coupling.
3. Choose the energy step from $\gamma$. Halving the step to 0.05 meV and widening the range to 0.5–600 meV changed the net powers here by less than one part in $10^8$.
4. Test balance with the self-emission computed directly. The final formula contains $n_j-n_i$ and vanishes at equal temperatures whatever errors $\tau_{ij}$ contains.
5. Do not use balance or pair symmetry to select the broadening. Both hold for every passive, reciprocal $A_i$, whether $\gamma$ is right or wrong. The linewidth needs its own evidence, from an anharmonic phonon calculation or a measured infrared spectrum.
